# Hole Mobility of GaN When Strain Reverses the Crystal-Field Order

**Question.** At the top of the valence band of wurtzite GaN lie three closely spaced bands, ordered by the crystal field and by spin-orbit coupling. Tensile strain in the basal plane can reverse the crystal-field order and lift the lowest band to the top. Why can this raise the hole mobility? Is the lifted band light in the plane, so that it wins simply by standing above heavy ones?

**Answer.**

## Which orbital is light in which direction

Let $z$ be the crystal's c axis. The valence states at the zone centre are built from three p-like orbitals, $X$, $Y$ and $Z$. Energies are electron energies, and the algebra is in atomic units ($\hbar=m_0=e=1$).

At a small wave vector $\mathbf k$ the Hamiltonian for the periodic part of a Bloch state gains the terms $k^2/2+\mathbf k\cdot\mathbf p$. The nearest conduction state $S$ is s-like. The mirror planes of the crystal leave the momentum component $p_i$ with a matrix element between $S$ and orbital $i$ alone: $p_x$ joins $S$ to $X$, and $p_z$ joins $S$ to $Z$. Let the element have magnitude $P$ and let $E_g$ be the gap. For $\mathbf k$ along the lobe of the orbital, second-order perturbation theory gives

$$E(k)=\frac{k^2}{2}-\frac{P^2k^2}{E_g}=\frac{k^2}{2}\left(1-\frac{E_p}{E_g}\right),\qquad E_p=2P^2 .$$

The minus sign is the push from the conduction band above. With rough values $E_p=18$ eV and $E_g=3.4$ eV the bracket is $-4.3$, a light hole. For $\mathbf k$ across the lobe this push is absent. The bracket would then be $+1$, and weaker repulsion from remote bands must turn it into a small negative number, which is a heavy hole.

A p orbital is therefore light along its lobe and heavy across it. Tensile strain lifts $Z$, whose lobe points along c. The lifted band is light along c and heavy in the plane, so the explanation suggested in the question fails. Any in-plane gain must come from elsewhere.

## The band matrix

To second order in $\mathbf k$, with $k$-linear terms neglected, the mirrors and the sixfold axis allow the diagonal elements

$$\begin{aligned}
H_{XX}&=\Delta+\tfrac12(L_1k_x^2+M_1k_y^2+M_2k_z^2),\\
H_{YY}&=\Delta+\tfrac12(M_1k_x^2+L_1k_y^2+M_2k_z^2),\\
H_{ZZ}&=\tfrac12\left[M_3(k_x^2+k_y^2)+L_2k_z^2\right],
\end{aligned}$$

and the off-diagonal elements

$$H_{XY}=\tfrac12N_1k_xk_y,\quad H_{XZ}=\tfrac12N_2k_xk_z,\quad H_{YZ}=\tfrac12N_2k_yk_z .$$

Here $\Delta$ is the crystal-field energy of $X,Y$ above $Z$. The constant $N_1$ is not free. At this order a sixfold axis acts like full rotational symmetry about c. Take $k_x=k_y=k/\sqrt2$. The state $(X+Y)/\sqrt2$ now points along $\mathbf k$ and must have coefficient $L_1$. The matrix gives it $(L_1+M_1+N_1)/2$, so $N_1=L_1-M_1$.

Rough, rounded GaN values are $L_1=-5.5$, $L_2=-5.9$, $M_1=M_2=M_3=-0.5$ and $N_2=-4.5$. They are held fixed under strain.

## How strain reverses the order

Let $e$ be the equal in-plane strain along $x$ and $y$, positive for tension. The c faces are free, so the stress on them vanishes:

$$2C_{13}e+C_{33}e_{zz}=0\quad\Rightarrow\quad e_{zz}=-\frac{2C_{13}}{C_{33}}e .$$

Strain shifts $X,Y$ relative to $Z$ by $D_3e_{zz}+D_4(e_{xx}+e_{yy})$. Rough values are $D_3=6$ eV, $D_4=-3$ eV, $C_{13}=105$ GPa, $C_{33}=400$ GPa and an unstrained $\Delta_0=0.020$ eV. Then

$$\Delta(e)=\Delta_0+\left(2D_4-\frac{2C_{13}}{C_{33}}D_3\right)e=0.020\ \text{eV}-(9.15\ \text{eV})\,e .$$

Spin-orbit coupling adds $s\,\mathbf L\cdot\boldsymbol\sigma$, where $s=\Delta_{so}/3$ and $\Delta_{so}=0.017$ eV. With $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$,

$$\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+ .$$

Let $|\pm\rangle$ be the combinations of $X$ and $Y$ with $L_z=\pm1$. The state $|+\uparrow\rangle$ cannot be raised further, so it stands alone at $E_9=\Delta+s$. The state $|+\downarrow\rangle$, at $\Delta-s$, is joined to $|Z\uparrow\rangle$, at zero, by $\sqrt2\,s$, because $L_-|+\rangle=\sqrt2|Z\rangle$. These two give

$$E_\pm=\frac{\Delta-s}{2}\pm\sqrt{\left(\frac{\Delta-s}{2}\right)^2+2s^2}.$$

Time reversal doubles every level. The top two levels meet when $E_9$ solves the two-state equation $(E-\Delta+s)E=2s^2$. Inserting $E=\Delta+s$ gives $2s(\Delta+s)=2s^2$, hence $\Delta=0$. With the single constant $s$ used here, spin-orbit coupling does not move the crossing; wurtzite symmetry allows separate constants along and across c, and unequal values shift it somewhat. In this model the crossing occurs at $e=0.020/9.15=0.22\%$. At $e=2\%$, $\Delta=-0.163$ eV, about six times the thermal energy at 300 K.

## Edge masses and thermal masses

Let $p$ be the weight of $Z$ in the top state at $k=0$. For $\mathbf k$ in the plane or along c, $H_{XZ}$ and $H_{YZ}$ vanish. In $|\pm\rangle$ the in-plane coefficients $L_1$ and $M_1$ average, and the coupling between $|+\rangle$ and $|-\rangle$ is of order $k^2$, so it changes the energy in order $k^4$. The edge masses are therefore

$$\frac1{m_\perp}=p|M_3|+(1-p)\frac{|L_1+M_1|}{2},\qquad
\frac1{m_c}=p|L_2|+(1-p)|M_2| .$$

Without strain $p=0$, which gives $m_\perp=0.33\,m_0$ and $m_c=2.0\,m_0$. At 2% strain $p=0.998$, which gives $m_\perp=1.98\,m_0$ and $m_c=0.17\,m_0$. At the band edge the in-plane mass rises sixfold.

That comparison overstates the in-plane loss, because most holes do not sit at the edge. Take $\mathbf k$ along $x$, far enough out that the kinetic terms exceed $\Delta_0$ and $s$. Orbital $X$ is then light, while $Y$ and $Z$ are both heavy. Diagonalizing the unstrained matrix at $k=0.25$ Å$^{-1}$ gives inverse masses, defined by $(1/k)\,|dE/dk|$, of 0.50, 0.50 and 5.50 in units of $1/m_0$. Unstrained GaN thus has two heavy in-plane branches that hold most of the states. Strain removes one of them from thermal reach.

The lifted band has a correction of its own. For $\mathbf k$ in the $xz$ plane, $X$ lies below $Z$ and pushes it up. At small $k_z$ their separation is $\Delta_x=|\Delta|+\tfrac12(|L_1|-|M_3|)k_x^2$, because the light $X$ band falls faster with $k_x$. The hole energy $h$, measured downward from the band top, becomes to second order in this coupling

$$h\simeq\tfrac12|M_3|k_x^2+\tfrac12k_z^2\left(|L_2|-\frac{N_2^2k_x^2}{2\Delta_x}\right).$$

The lightness along c is thus partly lost once $k_x$ is sizeable. A larger splitting protects it, so strain well beyond the crossing is useful.

## From scattering to mobility

The mobility also needs a lifetime. Consider acoustic phonons, slow and soft enough to act as a static, thermally excited strain. A strain component with modulus $C$ has energy $\tfrac12CV\sum_{\mathbf q}|e_{\mathbf q}|^2$ in volume $V$. The amplitudes at $\mathbf q$ and $-\mathbf q$ are complex conjugates, so each pair has two real degrees of freedom and energy $CV|e_{\mathbf q}|^2$. Equipartition sets this equal to $kT$:

$$\langle|e_{\mathbf q}|^2\rangle=\frac{kT}{CV}.$$

Let the strain act on the orbitals through matrices $\Xi D_\alpha$, where $\Xi$ is an energy. Different components are taken as uncorrelated, with one modulus and no dependence on phonon direction. Fermi's golden rule, summed over final states, gives

$$\frac1{\tau_n(\mathbf k)}=2\pi G\,\langle n|W(E)|n\rangle,\qquad G=\frac{\Xi^2kT}{C},\qquad W=\sum_\alpha D_\alpha RD_\alpha^\dagger,$$

$$R(E)=\sum_{n'}\int\frac{d^3k'}{(2\pi)^3}\,|n'\mathbf k'\rangle\langle n'\mathbf k'|\,\delta(E-E_{n'\mathbf k'}) .$$

$R$ is a density of states that remembers orbital character.

Scattering into a state could also carry current. Here it does not. Since $H(-\mathbf k')=H(\mathbf k')$, the states at $\pm\mathbf k'$ have the same orbitals and scatter equally strongly into $\mathbf k$, but their velocities are opposite and their contributions cancel. The lifetime above therefore solves the Boltzmann equation of this model.

In a weak field $F$ along $j$, holes of velocity $v_j=\partial h/\partial k_j$ and thermal occupation $f_0\propto e^{-h/kT}$ obey

$$F\frac{\partial f_0}{\partial k_j}=-\frac{\delta f}{\tau}\quad\Rightarrow\quad\delta f=\frac{Fv_j\tau f_0}{kT}.$$

Averaging $v_j$ over $\delta f$ and dividing by $F$ yields

$$\mu_j=\frac{\langle v_j^2\tau\rangle}{kT}=\frac{\tau_j^{\rm eff}}{m_j^{\rm th}},\qquad\frac1{m_j^{\rm th}}=\frac{\langle v_j^2\rangle}{kT}.$$

The second form defines $\tau_j^{\rm eff}$. It separates a change of mass from a change of lifetime.

## Why the kind of phonon coupling matters

Hydrostatic strain shifts all three orbitals together: $D=1$ and $W=R$. Shear strain acts through five symmetric traceless matrices $Q_\alpha$. When normalized by $\mathrm{Tr}\,Q_\alpha Q_\beta=\delta_{\alpha\beta}$ they obey

$$\sum_\alpha(Q_\alpha)_{ij}(Q_\alpha)_{kl}=\tfrac12(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk})-\tfrac13\delta_{ij}\delta_{kl}.$$

Multiply by $R_{jk}$ and sum over $j,k$. For a spin-independent, real symmetric $R$,

$$\sum_\alpha Q_\alpha RQ_\alpha=\tfrac12R+\tfrac12\mathrm{Tr}R-\tfrac13R=\tfrac12\mathrm{Tr}R+\tfrac16R .$$

For $R=1$ this is $5/3$. Taking $D_\alpha=\sqrt{3/5}\,Q_\alpha$ gives both couplings the same strength for orbitally isotropic states:

$$W_{\rm shear}=0.3\,\mathrm{Tr}R+0.1\,R .$$

Now compare two populations. If the available states are shared equally among the orbitals, $R=r\,1$, and either coupling gives the rate factor $r=\mathrm{Tr}R/3$. If they are purely $Z$, $R=r|Z\rangle\langle Z|$, hydrostatic coupling gives $r=\mathrm{Tr}R$ but shear coupling gives $0.4\,\mathrm{Tr}R$. Shear tends to turn $Z$ into other orbitals, and strain has moved those out of reach.

This shows what sets the lifetime gain. Let the number of thermally accessible states fall to a fraction $\nu$, and let the orbital character change from isotropic to pure $Z$. The lifetime then grows by about $1/(3\nu)$ for hydrostatic coupling and $1/(1.2\nu)$ for shear. With hydrostatic coupling, holes in the isotropic population are already protected from two thirds of the final states by orbital mismatch, so losing those states helps little.

## A p-type film at 300 K

The matrix, with spin, was diagonalized on a $160\times160$ grid in $k_\perp$ and $k_z$ up to 0.45 Å$^{-1}$, and $R(E)$ was collected in 4 meV bins. For each coupling, $G$ was set so that the unstrained in-plane mobility is 30 cm²/Vs, and then held fixed under strain. The ratios are therefore predictions of the model; the absolute scale is not.

The thermal inverse masses, in $1/m_0$, change as follows:

- In the plane: from 0.641 to 0.476, a factor 0.74.
- Along c: from 0.630 to 3.35, a factor 5.3.

The effective density of states, $N_v=\sum e^{-h/kT}$ per volume, falls from $8.4\times10^{19}$ to $2.7\times10^{19}$ cm$^{-3}$, so $\nu=0.32$. The estimates above then give lifetime gains of $1/(3\times0.32)=1.04$ and $1/(1.2\times0.32)=2.6$. The full calculation gives 1.35 and 2.75 for in-plane transport. The hydrostatic estimate is low for several reasons, none of which dominates. The unstrained holes contain less $Z$ than $X$ or $Y$, so they match more of their final states than the estimate assumes; this covers about a third of the gap. The strained band is not pure $Z$, so its holes match fewer of their final states. And $\tau^{\rm eff}$ weights states by energy and by $v^2$, which a count of states through $N_v$ ignores.

The mobilities at zero and 2% strain, in cm²/Vs, are:

| Coupling | In plane | Along c |
|---|---:|---:|
| Hydrostatic | 30 → 30 | 27 → 245 |
| Shear | 30 → 61 | 26 → 491 |
| Equal mix | 30 → 40 | 27 → 328 |

The in-plane column is a contest between mass and lifetime. For hydrostatic coupling, $0.74\times1.35\approx1.0$: the longer lifetime just pays for the heavier mass. For shear, $0.74\times2.75\approx2.0$. For the mix the lifetime grows by 1.81, and $0.74\times1.81\approx1.3$. Along c both factors help, and the mobility rises 9 to 19 times.

A strain scan with the equal mix shows what reversal does and does not achieve:

| Strain | In plane, cm²/Vs | Along c, cm²/Vs |
|---:|---:|---:|
| −2% | 43 | 25 |
| 0 | 30 | 27 |
| 0.5% | 28 | 69 |
| 1% | 34 | 189 |
| 2% | 40 | 328 |

At 0.5% the order is already reversed, yet the in-plane mobility is slightly below its unstrained value. Reversal alone therefore does not guarantee an in-plane gain. Compression of 2%, which strengthens the original order, also raises the in-plane mobility: with the equal mix about as much as tension does, with shear coupling alone less than tension, and with hydrostatic coupling alone more. In this model reversal is thus not required for an in-plane gain. The large c-axis gain does appear on the reversed side alone.

Strain enters the model through $\Delta$ alone. If $D_3$ and $D_4$ were half as large, 2% strain would give the results listed for 1%.

## What a real film would change

An in-plane mobility of a few tens of cm²/Vs or less is roughly typical of p-type GaN at room temperature. The fitted $\Xi$, 19 to 20 eV when $C$ is set to $C_{33}$, is large beside $D_3$ and $D_4$: the calibration makes acoustic phonons stand in for other scattering as well. It should not be read as a material constant. The unstrained in-plane lifetime is then 27 fs, so the level width $\hbar/\tau$ is about 25 meV. That is comparable to $kT$ and exceeds the 8 meV splitting of the top two levels, so sharp bands and the golden rule are only a rough description there.

Two omitted mechanisms were estimated by adding golden-rule rates to the equal-mix case. Each used one spherical mass, $3/(2/m_\perp^{\rm th}+1/m_c^{\rm th})$, recomputed under strain. Polar-optical phonons of 0.091 eV, with relative permittivities 5.3 and 9.5, change the in-plane result to 20 → 26 cm²/Vs. Adding $10^{18}$ cm$^{-3}$ ionized impurities, screened by $5\times10^{17}$ cm$^{-3}$ holes, gives 16 → 17 in plane and 15 → 133 along c. In this estimate the in-plane gain becomes small, while the c-axis gain stays large. The exact ratios should not be trusted: one spherical mass is a crude substitute for such an anisotropic band, and the calibration already absorbs some of this scattering.

At 425 K, with acoustic scattering alone and $G\propto T$, the equal mix gives 16.9 → 22.5 cm²/Vs in plane and 16 → 162 along c. The c-axis ratio drops from 12 to 10. Degeneracy is minor: $5\times10^{17}$ cm$^{-3}$ holes are 0.6% of $N_v$ without strain and 1.9% with it.

The strain itself is the severe demand. Inserting $e_{zz}$ into the elastic energy gives $Me^2$ per volume, where

$$M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}=390+145-55=480\ \text{GPa}.$$

The in-plane stress at 2% is $Me=9.6$ GPa, far above that of an ordinary film. A film of thickness $t$ stores enough energy to pay for two new surfaces of energy $\gamma$ when $tMe^2=2\gamma$. With a rough $\gamma=2$ J/m², $t$ is 21 nm. This is an energy scale, not a predicted cracking thickness, and dislocations may relax the film by another route.

Strain also polarizes a c-plane film along c. With rough piezoelectric constants $e_{31}=-0.5$ and $e_{33}=0.7$ C/m², the polarization at 2% is $2e\,(e_{31}-e_{33}C_{13}/C_{33})\approx-0.027$ C/m². Unscreened, and with relative permittivity 9.5, it would produce a field of about 3 MV/cm, close to breakdown. This counts the strain-induced part alone: wurtzite GaN also has a spontaneous polarization, and the field in a layer depends on the polarization step to its neighbours. The mobilities above assume flat bands, so they apply only where charges at the faces or in neighbouring layers screen this field.

For a c-plane film, the direction of current decides the value of the reversal. A vertical device, with holes moving along c, would use the light mass, provided that a layer this thin and this strained can serve and that its polarization field is screened. A lateral p-channel would use the heavy one. At 2% tension its gain in this model comes mainly from phonons that mix the orbitals, and other scattering can reduce it.
